Appendix: Noise of the trap-free space-charge-limited solid diode

1. Premises and conventions

A planar layer of thickness L, area A and permittivity ε lies between an electron-injecting cathode at x = 0 and an anode at x = L. The elementary charge is q > 0, the electron density is n, the temperature is T, and k is Boltzmann's constant. The potential φ is zero at the cathode and V > 0 at the anode. The field is written as E = ∂φ/∂x, which is positive and drives electrons toward the anode. Current is counted positive when it flows from anode to cathode inside the layer, so that the current density J and the current I = AJ are positive.

The derivation rests on these premises.

(a) All quantities are averaged over the area and depend on x and on time.

(b) The mobility μ is constant, and the mean current is carried by drift. The diffusion current is left out of both the mean flow and its response to a disturbance. Section 7 compares it with the drift current.

(c) The traps are full and stay full. Their charge, and the electrons present without injection, are left out of Poisson's equation. Capture and emission therefore add no noise.

(d) The cathode supplies as many electrons as the flow takes up, which is expressed by E = 0 at x = 0 at every instant.

(e) The random thermal motion of the electrons adds a current density h(x,t) to the drift current. Its values at different positions are uncorrelated, and its spectrum is white with the strength of classical diffusion noise. The diffusion coefficient obeys the Einstein relation D = μkT/q at the temperature T throughout the layer.

(f) The fluctuations are treated to first order in h.

Spectral densities are one-sided: the mean square of a fluctuation is the integral of its density over positive frequencies f. Amplitudes at the angular frequency ω = 2πf vary as exp(iωt).

In this convention premise (e) reads

S_h(x,x′) = (4q²D n₀/A) δ(x−x′) = (4kT qμn₀/A) δ(x−x′),   (1)

where n₀(x) is the mean density and the second form follows from the Einstein relation.

2. Steady state in terms of the transit time

Without fluctuations, drift and Poisson's equation give

J = q n₀ μ E₀,   dE₀/dx = q n₀/ε.

Eliminating n₀ gives

J = εμE₀ dE₀/dx.   (2)

Let t be the time an electron needs to drift from the cathode to x. Since dx/dt = μE₀, the chain rule gives dE₀/dt = μE₀ dE₀/dx, which by (2) equals J/ε. With E₀ = 0 at t = 0,

E₀ = Jt/ε.   (3)

The position follows by integrating the velocity:

x = ∫₀ᵗ μE₀ dt′ = μJt²/(2ε).   (4)

With τ the transit time through the whole layer,

L = μJτ²/(2ε).   (5)

The potential is the integral of E₀ over x. With dx = μE₀ dt,

φ = μ ∫₀ᵗ E₀² dt′ = μJ²t³/(3ε²),   V = μJ²τ³/(3ε²).   (6)

Dividing the square of (5) by V gives

L²/V = (μ²J²τ⁴/(4ε²)) · (3ε²/(μJ²τ³)) = 3μτ/4,

and hence

τ = 4L²/(3μV).   (7)

Equation (5) solved for J is J = 2εL/(μτ²). Inserting (7) gives the Mott-Gurney law,

J = (9/8) εμV²/L³.   (8)

At fixed L the current is proportional to V², so the differential conductance is

g = dI/dV = 2I/V.   (9)

One more form of (6) serves below. Division by I = AJ gives

V/I = μJτ³/(3Aε²).   (10)

3. Response of the voltage to a local disturbance

The total current density is the sum of drift, displacement and random parts. It is the same at every x, because the total current is free of sources in one dimension. With qn = ε ∂E/∂x,

J_tot = εμE ∂E/∂x + ε ∂E/∂t + h = (εμ/2) ∂(E²)/∂x + ε ∂E/∂t + h.

Write E = E₀ + e and J_tot = J + j, where e and j are amplitudes at the frequency ω and h now denotes the amplitude of the random part. To first order the change of E²/2 is

y = E₀e,

and the first-order part of the current equation is

j = εμ dy/dx + iωε y/E₀ + h.   (11)

The drift time t again replaces x. Since μ dy/dx = (1/E₀) dy/dt, multiplying (11) by E₀/ε gives

dy/dt + iωy = (E₀/ε)(j − h).   (12)

Premise (d) holds E² at zero at the cathode, so y = 0 at t = 0. The integrating factor exp(iωt) then solves (12):

y(t) = (1/ε) ∫₀ᵗ E₀(t′) [j − h(t′)] exp[−iω(t−t′)] dt′.   (13)

The voltage fluctuation is the integral of e over the layer. With e = y/E₀ and dx = μE₀ dt the field E₀ cancels:

v = ∫₀ᴸ e dx = μ ∫₀^τ y dt.

Insert (13) and exchange the order of integration. For a given t′ the outer time t runs from t′ to τ. With s = t − t′,

v = ∫₀^τ μE₀(t′) [j − h(t′)] { (1/ε) ∫₀^(τ−t′) exp(−iωs) ds } dt′.

Here μE₀(t′)dt′ is the element dx′. The result is therefore

v = ∫₀ᴸ K(x,ω) [j − h(x)] dx,   (14)

K(x,ω) = (1/ε) ∫₀^(τ−t) exp(−iωs) ds,   (15)

with t the drift time to x. K is the impedance field. It gives the voltage produced by a current disturbance at x. As ω → 0 it becomes

K(x,0) = (τ − t)/ε,   (16)

so a disturbance counts in proportion to the drift time that remains between its place and the anode.

4. Voltage noise at low frequency

At constant total current j = 0, and (14) becomes v = −∫ K h dx. The contributions of different positions are uncorrelated, so their spectral densities add. With (1),

S_V = ∫₀ᴸ |K|² (4kT qμn₀/A) dx.   (17)

The drift law simplifies the weight. Since dx = μE₀ dt and qn₀μE₀ = J,

qμn₀ dx = μ (qn₀μE₀) dt = μJ dt.   (18)

Equal intervals of drift time therefore carry equal source strength. With (16) and (18), the low-frequency limit of (17) is

S_V = (4kT μJ/(Aε²)) ∫₀^τ (τ−t)² dt = 4kT · μJτ³/(3Aε²).

The last factor is V/I by (10). Hence

S_V = 4kT V/I.   (19)

By (9), V/I = 2/g, so that

S_V = 8kT/g.   (20)

This is twice the value 4kT/g that Nyquist's formula gives for an equilibrium resistor of resistance 1/g.

The integral also shows where the noise arises. By (4), the drift time to x is the fraction

s = t/τ = (x/L)^(1/2)

of the transit time. The share of S_V that comes from the region between the cathode and x is

P(s) = 3 ∫₀ˢ (1−u)² du = 1 − (1−s)³.   (21)

Setting P = 1/2 gives s = 1 − 2^(−1/3). Half of the low-frequency voltage noise thus arises between the cathode and x = 0.0426 L.

5. Current noise and Fano factor

When h is absent, (14) gives v = j ∫K dx. With the current fluctuation i = Aj, the small-signal impedance is

Z(ω) = v/i = (1/A) ∫₀ᴸ K(x,ω) dx.   (22)

At zero frequency, (16) and dx = (μJ/ε) t dt give

Z(0) = (μJ/(Aε²)) ∫₀^τ (τ−t) t dt = μJτ³/(6Aε²) = V/(2I) = 1/g,   (23)

which agrees with the slope (9) of the steady characteristic.

At constant voltage v = 0, and (14) requires j ∫K dx = ∫K h dx. Multiplication by A and use of (22) give

i = (1/Z) ∫₀ᴸ K h dx.

The integral has the same spectral density as the voltage fluctuation at constant current. Therefore

S_I = S_V/|Z|².   (24)

At low frequency 1/|Z|² = g², and (20) gives

S_I = 8kT g = 16kT I/V.   (25)

The Fano factor F compares this with the full shot noise 2qI:

F = S_I/(2qI) = 8kT/(qV).   (26)

The formula gives less than full shot noise when V exceeds 8kT/q. The current, the mobility, the thickness and the permittivity have dropped out of F.

Inserting the Mott-Gurney law (8) into (19) and (25) displays the dependence on the design of the diode:

S_V = (32/9) kT L³/(εμAV),   S_I = 18 kT εμAV/L³.   (27)

At fixed temperature and geometry the voltage noise density falls as 1/V, while the current noise density rises in proportion to V.

6. Frequency range

The low-frequency form of K can now be replaced by the full expression (15). Carrying out its integral and taking the squared modulus gives

|K|² = [2 − 2cos ω(τ−t)]/(ε²ω²).

With (17), (18) and the substitution s = τ − t, where s is now a time,

S_V(ω) = (4kT μJ/(Aε²)) ∫₀^τ [2 − 2cos ωs]/ω² ds
= (8kT μJ/(Aε²)) (ωτ − sin ωτ)/ω³.   (28)

The real part of Z follows from the real part of (15), which is sin[ω(τ−t)]/(εω). With dx = (μJ/ε) t dt and the same substitution,

Re Z(ω) = (μJ/(Aε²ω)) ∫₀^τ (τ−s) sin ωs ds.

Integration by parts gives τ/ω − (sin ωτ)/ω² for the integral, and thus

Re Z(ω) = (μJ/(Aε²)) (ωτ − sin ωτ)/ω³.   (29)

Comparison of (28) and (29) yields

S_V(ω) = 8kT Re Z(ω).   (30)

Dividing by |Z|² and using Re(1/Z) = Re Z/|Z|² gives the corresponding current noise,

S_I(ω) = 8kT Re Y(ω),   Y = 1/Z.   (31)

The factor 8 in place of Nyquist's 4 thus holds in this model at every frequency for which the premises hold, and (20) and (25) are its low-frequency limits.

Relative to its low-frequency value, the voltage noise is multiplied by

Q(θ) = 6(θ − sin θ)/θ³,   θ = ωτ.   (32)

The series sin θ = θ − θ³/6 + θ⁵/120 − … gives Q = 1 − θ²/20 + …. The low-frequency result is therefore the limit ωτ → 0.

7. Diffusion and trapped charge

The solution itself allows the omitted diffusion current to be compared with the drift current. Their ratio is

ρ = qD|dn₀/dx|/(qn₀μE₀) = (kT/q) |dn₀/dx|/(n₀E₀).

By (3) and (4), E₀ is proportional to x^(1/2), so n₀, being proportional to dE₀/dx, varies as x^(−1/2). Hence |dn₀/dx|/n₀ = 1/(2x). Integrating E₀ gives φ = (2/3)xE₀, and therefore

ρ = kT/(2qxE₀) = kT/(3qφ).   (33)

The ratio reaches 1 where φ = kT/(3q). By (6), φ/V = (t/τ)³, so this plane lies at the relative drift time

s_d = [kT/(3qV)]^(1/3),   x_d = s_d² L.   (34)

Between the cathode and x_d the omitted diffusion current would exceed the drift current. By (21), this layer supplies the share 1 − (1−s_d)³ of the calculated S_V. The share tends to zero as qV/kT → ∞.

For the trapped charge, let N be the density of traps that injection has filled. If their charge alone filled the layer, the field would be qNx/ε, and its integral would be the trap-filled-limit voltage

V_TFL = qNL²/(2ε).   (35)

The free charge per area in the Mott-Gurney solution is εE₀(L) = Jτ. Equations (5) and (6) give V/L = 2Jτ/(3ε), so that Jτ = 3εV/(2L). The ratio of trapped to free charge is

r = qNL/(Jτ) = 2qNL²/(3εV) = 4V_TFL/(3V).   (36)

Leaving out the trapped charge thus requires V to be large compared with V_TFL, and not merely above it.

8. Numerical illustration: a semi-insulating GaAs layer

Consider a GaAs layer of thickness L = 0.05 mm and area A = 0.1 mm² at T = 300 K and V = 10 V. The static dielectric constant is 12.87 (compiled value, Rakita 2019). The mobility μ = 5000 cm²/(V s) and the density of filled traps N = 10¹¹ cm⁻³ are assumed parameters of a model layer.

Equation (35) gives V_TFL = 0.176 V. The applied voltage lies above this limit, and by (36) the trapped charge is 2.3 % of the free charge. The trap-free model sets this ratio to zero.

The Mott-Gurney law (8) and the slope (9) give

I = 5.13 mA,   g = 1.03 mS.

The noise densities follow from (19) and (25):

S_V = 4kT V/I = 3.23 × 10⁻¹⁷ V²/Hz,

S_I = 8kT g = 3.40 × 10⁻²³ A²/Hz.

The Fano factor (26) is

F = 8kT/(qV) = 0.0207.

The model's current noise is thus below full shot noise.

The transit time (7) is τ = 667 ps. At f = 10⁸ Hz this gives ωτ = 0.419, and the factor (32) is Q = 0.991. At this frequency the voltage noise of the model differs from its low-frequency value by less than 1 %.

The plane at which the omitted diffusion current equals the drift current lies at x_d = 453 nm. The layer between it and the cathode supplies 26 % of the calculated S_V. The noise values above are accordingly those of the drift model, which applies premise (b) in this layer as well.